# Generation lifetime and surface generation from a Zerbst plot

## Problem

A MOS capacitor on p-type silicon is stepped at $t=0$ from accumulation to a constant gate voltage $V$, measured from flat band, and kept in the dark. At first there are almost no electrons at the interface, so the silicon is in deep depletion. Thermal generation then supplies an inversion layer, the depletion layer shrinks, and the high-frequency capacitance $C(t)$ rises to a final value $C_F$.

All charges and capacitances are per unit gate area. The parameters are rough, typical ones:

- doping $N_A=10^{15}\ \mathrm{cm^{-3}}$, intrinsic density $n_i=10^{10}\ \mathrm{cm^{-3}}$, temperature 300 K, so that $V_T=kT/q=0.02585$ V;
- 100 nm of SiO$_2$, giving $C_{ox}=34.53\ \mathrm{nF/cm^2}$, and $V=10$ V;
- silicon permittivity $\varepsilon=1.036\times10^{-12}$ F/cm;
- midgap traps with equal electron and hole lifetimes $\tau=10\ \mu$s;
- a surface that stays depleted and feeds $n_i s$ electrons per unit gate area and time into the inversion layer, with $s=2$ cm/s.

(a) Simulate $C(t)$. (b) Derive the Zerbst plot and read the generation lifetime $\tau_g$ and the surface term $s$ from it. (c) Decide whether the plot returns the values put in, and if not, correct it.

The surface in question is not the interface under the gate. For interface states at midgap with equal capture velocities, the generation there is reduced by the factor $2n_i/(n_s+2n_i)$, where $n_s$ is the electron density at the interface. Such an interface, if it would give 20 cm/s when depleted, gives about $10^{-4}$ cm/s after 10 ms. The constant $s$ must come from surface that is not screened, such as a ring of fixed width beside the gate that is kept depleted.

## First estimate by scaling

If nearly all the voltage falls across the silicon, the initial depletion width is

$$W\sim\sqrt{\frac{2\varepsilon V}{qN_A}}=3.6\ \mu\mathrm{m}.$$

In depleted silicon each trap alternately emits an electron and a hole, and the pair rate is $n_i/\tau_g$ with $\tau_g=2\tau=20\ \mu$s. The supply of electrons, divided by $n_i$, is therefore

$$\frac{W}{\tau_g}+s\sim 18+2=20\ \mathrm{cm/s}.$$

The inversion layer needs about $C_{ox}V/q=2.2\times10^{12}$ electrons per $\mathrm{cm^2}$. At $2\times10^{11}\ \mathrm{cm^{-2}s^{-1}}$ this takes about 11 s.

The same scaling warns about the intercept. An error $\delta$ in the assumed generation width looks like a surface term $\delta/\tau_g$. The natural size of such an error is some fraction of the final depletion width, which is about $1\ \mu$m, and $1\ \mu\mathrm{m}/20\ \mu\mathrm{s}=5$ cm/s. The false term can thus rival the $s$ that is sought.

## Solution

### The Zerbst line

Let $Q_n$ be the magnitude of the inversion charge and $Q_d=qN_AW$ that of the depletion charge. In the depletion approximation, with the inversion layer as a thin sheet,

$$V=\frac{qN_AW^2}{2\varepsilon}+\frac{Q_n+qN_AW}{C_{ox}},\qquad \frac1C=\frac1{C_{ox}}+\frac W\varepsilon .$$

The second relation holds because the inversion charge cannot follow the probe signal. Since $V$ is constant, differentiation of the first gives

$$\frac{1}{C_{ox}}\frac{dQ_n}{dt}=-qN_A\left(\frac W\varepsilon+\frac1{C_{ox}}\right)\frac{dW}{dt}=-\frac{qN_A}{C}\frac{dW}{dt}.$$

From the second relation, $dW/dt=\varepsilon\,d(1/C)/dt$. As $(1/C)\,d(1/C)/dt=\tfrac12\,d(1/C^2)/dt$,

$$\frac{dQ_n}{dt}=-\frac{qN_A\varepsilon}{2C_{ox}}\frac{d}{dt}\left(\frac{C_{ox}}{C}\right)^2. \tag{1}$$

Zerbst's assumption is that generation takes place in a width $W-W_F$, where $W_F$ is the final depletion width:

$$\frac{dQ_n}{dt}=qn_i\left(\frac{W-W_F}{\tau_g}+s\right). \tag{2}$$

Here $W-W_F=\varepsilon(1/C-1/C_F)=(\varepsilon/C_F)(C_F/C-1)$. Equating (1) and (2) and multiplying by $2C_{ox}/(qN_A\varepsilon)$,

$$-\frac{d}{dt}\left(\frac{C_{ox}}{C}\right)^2=\frac{2n_iC_{ox}}{N_A\tau_gC_F}\left(\frac{C_F}{C}-1\right)+\frac{2n_iC_{ox}s}{\varepsilon N_A}. \tag{3}$$

The slope gives $\tau_g$ and the intercept gives $s$, to the extent that (2) is true.

### A transient that does not assume the answer

Data generated from (2) would return their own inputs. The simulation therefore starts from the Poisson equation and the trap statistics. Let $u$ be the potential in units of $V_T$, zero in the bulk and $u_s$ at the interface. With flat quasi-Fermi levels and Boltzmann statistics, $p=N_Ae^{-u}$ and $n=n_se^{u-u_s}$. Multiplying the Poisson equation by the potential gradient and integrating from the bulk gives the field $F$:

$$F=\frac{V_T}{L_D}\sqrt{2\left(u-1+e^{-u}+\frac n{N_A}\right)},\qquad L_D^2=\frac{\varepsilon V_T}{qN_A}, \tag{4}$$

with $L_D=0.1293\ \mu$m. The trap rate for midgap traps and equal lifetimes is

$$G=\frac{n_i^2-pn}{\tau(n+p+2n_i)}. \tag{5}$$

For a sequence of states between deep depletion and equilibrium, all at $V=10$ V, the electron number $N=\int n\,dx$ and the supply $\int G\,dx$ are found by numerical quadrature with $dx=V_T\,du/F$. The surface supply is $n_is$ times $1-pn/n_i^2$, so that it stops at equilibrium. The capacitance is the numerical derivative of total charge with respect to gate voltage at fixed $N$. Time follows from $t=\int dN/(\text{supply})$.

The width $\varepsilon(1/C-1/C_{ox})$ falls from 3.304 to $W_F=0.907\ \mu$m while $C$ rises from 2.875 to $C_F=8.582\ \mathrm{nF/cm^2}$. It takes 21.7 s to reach 95% of $C_F$. Some points, with $Y$ the left side of (3), are

| $t$ (s) | $C$ (nF/cm²) | $C_F/C-1$ | $Y$ (1/s) |
|---|---|---|---|
| 1.85 | 3.080 | 1.787 | 9.574 |
| 6.25 | 3.680 | 1.332 | 7.584 |
| 10.70 | 4.516 | 0.900 | 5.734 |
| 12.95 | 5.060 | 0.696 | 4.849 |

### Reading the ordinary plot

A straight line is fitted while $W-W_F$ lies between 90% and 35% of its initial value. Its slope is 4.308 and its intercept 1.852, both in 1/s. From (3),

$$\tau_g=\frac{2n_i}{N_A}\frac{C_{ox}}{C_F}\frac1{4.308\ \mathrm{s^{-1}}}=\frac{2\times10^{-5}\times4.024}{4.308}\ \mathrm s=18.7\ \mu\mathrm s,$$

$$s=\frac{\varepsilon N_A}{2n_iC_{ox}}\times1.852\ \mathrm{s^{-1}}=(1.500\ \mathrm{cm})\times1.852\ \mathrm{s^{-1}}=2.78\ \mathrm{cm/s}.$$

The lifetime is 7% below the 20 μs put in. The surface term is 39% above the 2 cm/s put in. When the transient is recomputed with $s=0$ and all else fixed, the same fit still reports 0.75 cm/s, so the excess is not due to a surface.

### The true generation width

Far from equilibrium $pn\ll n_i^2$, and (5) becomes

$$G=\frac{n_i}{\tau_g}\,\frac1{1+(n+p)/2n_i}.$$

Generation is at half strength where $p=2n_i$ on the bulk side and where $n=2n_i$ on the surface side. Each flank is a logistic function of $u$, which is symmetric about its half point. It may therefore be replaced by a step there, as long as the field changes little across the flank.

Let $y$ be the distance from the depletion edge towards the surface. Between the flanks and beyond, where $u\gg1$ and $n\ll N_A$, equation (4) reads $du/dy=\sqrt{2(u-1)}/L_D$, so $y=L_D\sqrt{2(u-1)}$. The condition $N_Ae^{-u}=2n_i$ puts the bulk-side limit at

$$y_b=L_D\sqrt{2\left[\ln\frac{N_A}{2n_i}-1\right]}=0.573\ \mu\mathrm m. \tag{6}$$

For the surface side the inversion layer must be solved. It is thin, so the depletion charge inside it is neglected and the field below it is the constant $F_d=Q_d/\varepsilon$. With $x$ the depth from the interface, $dn/dx=-nF/V_T$ and $dF/dx=-qn/\varepsilon$. Dividing the two gives $F\,dF=(qV_T/\varepsilon)\,dn$, hence

$$F^2-F_d^2=\frac{2qV_T}{\varepsilon}n,\qquad \frac{dF}{dx}=-\frac{F^2-F_d^2}{2V_T}.$$

The potential dropped in excess of the constant-field line is

$$\Delta=\int(F-F_d)\,dx=2V_T\int_{F_d}^{F_s}\frac{dF}{F+F_d}=2V_T\ln\left(1+\frac{Q_n}{2Q_d}\right), \tag{7}$$

because the field at the interface is $F_s=(Q_d+Q_n)/\varepsilon$. The density there is

$$n_s=\frac{\varepsilon(F_s^2-F_d^2)}{2qV_T}=\frac{Q_n(Q_n+2Q_d)}{2qV_T\varepsilon}.$$

Deeper electrons follow the depletion parabola. Its continuation to the interface lies $\Delta$ below the true surface potential, so they behave as if the surface density were

$$n_x=n_se^{-\Delta/V_T}=\frac{n_s}{(1+Q_n/2Q_d)^2}=\frac{2Q_d^2}{qV_T\varepsilon}\,\frac{Q_n}{Q_n+2Q_d}. \tag{8}$$

On the parabola $u=1+y^2/2L_D^2$, with $y=W$ at the interface. The density has fallen from $n_x$ to $2n_i$ when $u$ has dropped by $\ln(n_x/2n_i)$, so that the generation width is

$$W_g=\sqrt{W^2-2L_D^2\ln\frac{n_x}{2n_i}}-y_b. \tag{9}$$

For large $W$ the root tends to $W$, and $W_g$ tends to $W-0.573\ \mu$m, not $W-0.907\ \mu$m. In the fit window the root is still below $W$, so the excess of $W_g$ over $W-W_F$ is smaller than the difference of these two limits, but it remains positive. This excess is the origin of the false surface term. Close to equilibrium $pn$ is no longer small compared with $n_i^2$, and (9) fails.

### Obtaining $W$ and $Q_n$ from $C$

The excess drop also enters the charge balance:

$$V=V_T+\frac{V_TW^2}{2L_D^2}+2V_T\ln\left(1+\frac{Q_n}{2Q_d}\right)+\frac{Q_n+Q_d}{C_{ox}}. \tag{10}$$

The capacitance follows from $1/C=dV/dQ_d$ at fixed $Q_n$. The quadratic term gives $W/\varepsilon$, and the logarithm gives $-2V_TQ_n/[Q_d(Q_n+2Q_d)]$. Multiplying by $\varepsilon$ and using $\varepsilon V_T/Q_d=L_D^2/W$,

$$W=\varepsilon\left(\frac1C-\frac1{C_{ox}}\right)+\frac{2L_D^2}{W}\frac{Q_n}{Q_n+2Q_d}. \tag{11}$$

Equations (10) and (11) are iterated for each measured $C$. At $t=6.25$ s, $C=3.680\ \mathrm{nF/cm^2}$ and the first term of (11) is $2.515\ \mu$m. The iteration settles at $W=2.523\ \mu$m, $Q_d=4.04\times10^{-8}$ and $Q_n=1.32\times10^{-7}\ \mathrm{C/cm^2}$. Then (8) gives $n_x=4.7\times10^{17}\ \mathrm{cm^{-3}}$, the logarithm in (9) is 17.0, and

$$W_g=\sqrt{6.366-0.0334\times17.0}-0.573=1.835\ \mu\mathrm m.$$

Zerbst's width at the same instant is $2.515-0.907=1.608\ \mu$m.

### The corrected plot

The electron supply is now taken directly from $Q_n(t)$ and plotted against $W_g$:

$$\frac1{qn_i}\frac{dQ_n}{dt}=\frac{W_g}{\tau_g}+s. \tag{12}$$

In the same window the fitted line gives $\tau_g=20.0\ \mu$s and $s=2.02$ cm/s. For the transient computed with $s=0$ it gives 0.02 cm/s. Unlike the ordinary plot, this one needs $V$ and the flat-band voltage as well as $C$, though an error of 0.5 V changes $s$ by less than 0.04 cm/s. It depends more strongly on the trap: (9) holds for midgap traps with equal lifetimes. If the traps lay $4kT$ (0.10 eV) from midgap with the same $\tau_g$, the plot based on (9) would read 2.8 cm/s instead of 2. For midgap traps with the same $\tau_g$ but an electron lifetime 100 times shorter than the hole lifetime, it would read 2.6 cm/s. The correction is therefore only as good as the knowledge of the trap level and of the ratio of the lifetimes.

## Comparison

**Size of the bias.** Over the fit window (9) is close to a straight line,

$$W_g\approx b(W-W_F)+c,\qquad b=1.044,\quad c=0.154\ \mu\mathrm m.$$

Inserted in (12), this predicts an ordinary reading of $\tau_g/b=19.2\ \mu$s and $s+c/\tau_g=2+0.77=2.77$ cm/s. The fit gave 18.7 μs and 2.78 cm/s. The scaling argument had the right form, $\delta/\tau_g$, with $\delta=0.17\,W_F$ in this example. The remaining 2.5% in the lifetime is of the size of another error: $Y$, converted by (1), overstates the supply by up to 2.4% in the window, since (1) ignores the drop $\Delta$ and the last term of (11).

**Duration.** The estimate of 11 s is half the 21.7 s found, mainly because it keeps the supply at its initial value, which it also puts somewhat too high. By 12.95 s, $W_g$ has fallen to 1.025 μm and the supply to $5.1+2=7.1$ cm/s, against the 20 cm/s assumed. Integrating (2) with $w=W-W_F$ shows the dependence. Since $C_{ox}/C=C_{ox}/C_F+C_{ox}w/\varepsilon$,

$$dt=-\frac{N_A\tau_g}{n_i}\,\frac{C_{ox}/C_F+C_{ox}w/\varepsilon}{w+s\tau_g}\,dw,$$

$$t=\frac{N_A\tau_g}{n_i}\left[\left(\frac{C_{ox}}{C_F}-\frac{C_{ox}s\tau_g}{\varepsilon}\right)\ln\frac{w_0+s\tau_g}{w+s\tau_g}+\frac{C_{ox}}{\varepsilon}(w_0-w)\right].$$

With the ordinary fitted values and the window limits $w_0=2.156$ and $w=0.840\ \mu$m, this is $1.868\,(1.55+4.39)=11.1$ s, equal to the simulated time. The agreement confirms the integration, not the fitted values: the biased pair reproduces the transient from which it was read.

**Real devices.** A generation lifetime of 20 μs is short for clean modern silicon, where lifetimes near a millisecond occur. At fixed $c$ the false term falls as $1/\tau_g$, to about 0.015 cm/s at 1 ms. The trap rate has also been taken as independent of the field $F$, whose peak is 0.051 MV/cm initially. The effect of tunnelling depends on the model. If the trap rate follows the carrier density at the trap, it is small: in a uniform field tunnelling multiplies the thermal electron density at the trap by $\exp[\hbar^2q^2F^2/(24m(kT)^3)]$, a gain of 2% at the peak field for a rough mass $m$ of 0.25 electron masses. The one-dimensional WKB model of trap-assisted tunnelling common in device simulation gives a much larger gain, about 70% at the peak field for the same mass, with which the corrected plot would read about 13.5 μs and 0.7 cm/s. A trap that attracts the emitted carrier by its charge is more sensitive. The field lowers its barrier by up to 0.05 eV, which in a simple Poole–Frenkel estimate, averaged over the directions of emission, raises that emission rate about 2.5 times and, if the two emission rates were equal before, the pair rate by about 40%. Such a gain falls as $W$ and the field shrink, which steepens the line and lowers its intercept. With this gain included, even the corrected plot would read about 15 μs and 1.4 cm/s. A smaller voltage step reduces both errors. Lighter doping reduces the error of the lifetime but, because the depletion layer is wider, increases that of the intercept.

Temperature matters too, because the plot determines $n_i/\tau_g$ and $n_is$; $n_i$ changes by about 8% per kelvin. The depletion layer also spreads sideways beyond the gate edge by about $W$. Generation at the surface uncovered in this way is proportional to $W$ and so enters mainly the slope, unlike that of a ring of fixed width: for a gate radius $R=0.5$ mm and a surface of $s_0=20$ cm/s it adds about $2s_0/R=800\ \mathrm{s^{-1}}$, or 1.6%, to $1/\tau_g$. Because $W$ exceeds $W_g$, it also adds about 0.06 cm/s to the intercept. Bulk generation in the sideways part of the depletion layer is not included in these figures. Diffusion from the neutral bulk adds about $(n_i/N_A)\sqrt{D/\tau}=0.02$ cm/s to the intercept, for $D=35\ \mathrm{cm^2/s}$.
